**Williamson-Hall size and strain separation under right and wrong profile shapes**

The program separates the volume-weighted column length D and the microstrain ε (half the integral breadth of the strain distribution) from diffraction breadths β, given an instrumental breadth b. Observed breadths are generated by Fourier quadrature for four combinations of size, strain and instrument shapes, then analysed with linear, squared and Voigt breadth laws. It asserts that a direct sum over lattice planes, column lengths and strains agrees with the Voigt breadth law, and that each matching analysis recovers the input D and ε. It also asserts the closed formula for the bias of a Gaussian analysis of Lorentzian data, and the proved signs of the bias in 300 random cases with b ≤ 4ε. For a model GaAs film with D = 40 nm and ε = 0.20 %, the Gaussian analysis of Lorentzian data gives 21.7 nm and 0.283 %. The Lorentzian analysis of Gaussian data gives 124 nm and 0.156 %. The output also sizes neglected effects, among them an unstripped Kα₂ line, elastic anisotropy and lost profile tails. For elastic anisotropy it shows only the small shift of the fitted D and ε. The fit also leaves an rms misfit of about 7 % in the breadths, which the program does not print.

## Numerical check

```python
"""Williamson-Hall separation of size and microstrain, and its shape bias.

Result under test (integral breadths on the 2theta scale, radians):
  all Lorentzian: (beta - b) cos(theta)        = A + B x
  all Gaussian:   (beta^2 - b^2) cos(theta)^2  = A^2 + B^2 x^2
with x = sin(theta), A = wavelength/D, B = 4 eps, b = instrumental breadth,
D = volume-weighted column length, eps = half the integral breadth of the
strain distribution. The wrong shape biases D in a known direction.
Observed breadths are made by Fourier quadrature, not from these laws.
Shape letters: L = Lorentzian, G = Gaussian. Lengths are in nm.
"""
import numpy as np
from scipy.integrate import simpson, quad
from scipy.optimize import least_squares, brentq
from scipy.special import erfcx, voigt_profile

wavelength = 0.1541          # copper K-alpha-1, rough
lattice = 0.565              # GaAs, rough
D_true, eps_true = 40.0, 0.002
b_true = np.radians(0.10)
hkl = np.array([[1, 1, 1], [2, 2, 0], [3, 1, 1], [4, 0, 0],
                [3, 3, 1], [4, 2, 2], [4, 4, 0]])
x = wavelength * np.sqrt((hkl**2).sum(axis=1)) / (2 * lattice)
cos, tan = np.sqrt(1 - x**2), x / np.sqrt(1 - x**2)
A, B = wavelength / D_true, 4 * eps_true


def size_coefficient(L, D, shape):
    """Fourier coefficient of the size profile at separation L along a column."""
    if shape == "L":
        return np.exp(-2 * L / D)
    if shape == "G":
        return np.exp(-np.pi * (L / D)**2)
    diameter = 4 * D / 3     # equal spheres
    r = np.minimum(L / diameter, 1.0)
    return 1 - 1.5 * r + 0.5 * r**3


def observed_breadth(x, D, eps, b, size, strain, instrument):
    """Integral breadth in 2theta from the product of Fourier coefficients."""
    c = np.sqrt(1 - x**2)
    L = np.linspace(0, 20 * D, 4001)
    product = size_coefficient(L, D, size)[None, :]
    for width, shape in ((4 * eps * x / wavelength, strain),
                         (b * c / wavelength, instrument)):
        w = width[:, None]
        if shape == "L":
            product = product * np.exp(-2 * w * L)
        else:
            product = product * np.exp(-np.pi * (w * L)**2)
    return wavelength / (c * 2 * simpson(product, x=L, axis=1))


def signed_root(value):
    return np.sign(value) * np.sqrt(abs(value))


def wh_fit(x, beta, b, instrument, sample):
    """Williamson-Hall line; returns the estimates of A and B."""
    net = beta - b if instrument == "L" else np.sqrt(beta**2 - b**2)
    y = net * np.sqrt(1 - x**2)
    if sample == "L":
        slope, intercept = np.polyfit(x, y, 1)
        return intercept, slope
    slope, intercept = np.polyfit(x**2, y**2, 1)
    return signed_root(intercept), signed_root(slope)


def voigt_breadth(lorentz, gauss):
    return gauss / erfcx(lorentz / (np.sqrt(np.pi) * gauss))


def voigt_model(a_fit, b_fit, b):
    return voigt_breadth(a_fit / cos, np.hypot(b_fit * tan, b))


def voigt_fit(beta, b):
    """Lorentzian size, Gaussian strain, Gaussian instrument."""
    def residual(logs):
        return voigt_model(A * np.exp(logs[0]), B * np.exp(logs[1]), b) / beta - 1
    best = least_squares(residual, [0.0, 0.0], xtol=1e-12, ftol=1e-12, gtol=1e-12)
    return A * np.exp(best.x[0]), B * np.exp(best.x[1])


def predicted(a_fit, b_fit, b, method):
    """Observed breadth that a fitted model implies."""
    if method == "V":
        return voigt_model(a_fit, b_fit, b)
    size, strain = a_fit / cos, b_fit * tan
    net = size + strain if method[1] == "L" else np.hypot(size, strain)
    return net + b if method[0] == "L" else np.hypot(net, b)


def to_D_eps(pair):
    return wavelength / pair[0], pair[1] / 4


print(f"wavelength {wavelength:.4f} nm, GaAs lattice parameter {lattice:.3f} nm")
print(f"true D {D_true:.1f} nm, true eps {100*eps_true:.3f} %")
print(f"instrument b {np.degrees(b_true):.3f} deg = {1e3*b_true:.4f} mrad")
print(f"A {1e3*A:.4f} mrad, B {1e3*B:.4f} mrad, B/A {B/A:.4f}")

# --- Explicit sum over lattice planes, column lengths and strains ---------
spacing, order = lattice / np.sqrt(3), 3
sigma = eps_true / np.sqrt(np.pi / 2)
ratio = (D_true / spacing - 1) / (D_true / spacing + 1)
points = 8000
phase = np.arange(-points // 2, points // 2) / points
centre = points // 2
sin_sq = np.sin(np.pi * phase)**2
sin_sq[centre] = 1.0
unstrained = np.zeros(points)
sum_n = sum_n2 = 0.0
for planes in range(1, 1801):
    weight = (1 - ratio) * ratio**(planes - 1)
    term = np.sin(np.pi * planes * phase)**2 / sin_sq
    term[centre] = planes**2
    unstrained += weight * term
    sum_n += weight * planes
    sum_n2 += weight * planes**2
assert abs(spacing * sum_n2 / sum_n / D_true - 1) < 1e-6
size_only = unstrained.mean() / unstrained.max() / spacing
assert abs(size_only * D_true - 1) < 1e-5
# The shape itself must be Lorentzian near the peak.
near = abs(phase) < 0.02
lorentz_shape = 1 / (1 + (np.pi * phase * D_true / spacing)**2)
assert np.max(abs(unstrained / unstrained.max() - lorentz_shape)[near]) < 1e-3
strains = np.linspace(-6, 6, 241) * sigma
weights = np.exp(-strains**2 / (2 * sigma**2))
weights /= weights.sum()
pattern = np.zeros(points)
for e, weight in zip(strains, weights):
    pattern += weight * np.interp((order + phase) * (1 + e), phase, unstrained, period=1)
summed = pattern.mean() / pattern.max() / spacing
law = voigt_breadth(1 / D_true, 4 * eps_true * order / (2 * spacing))
assert abs(summed / law - 1) < 5e-3   # linear interpolation, finite zone
print(f"Gaussian strain std sigma {100*sigma:.4f} %")
print(f"333 breadth in s: plane sum {summed:.5f}, Voigt law {law:.5f} 1/nm")

# --- Spheres: column picture against the closed coefficient ----------------
diameter = 4 * D_true / 3


def chord(r):
    return 2 * np.sqrt(max(diameter**2 / 4 - r**2, 0.0))


volume = quad(lambda r: chord(r) * r, 0, diameter / 2)[0]
D_sphere = quad(lambda r: chord(r)**2 * r, 0, diameter / 2)[0] / volume
assert abs(D_sphere / D_true - 1) < 1e-6
shift = 0.3 * diameter
r_end = np.sqrt(diameter**2 - shift**2) / 2
overlap = quad(lambda r: (chord(r) - shift) * r, 0, r_end)[0] / volume
assert abs(overlap - size_coefficient(shift, D_true, "sphere")) < 1e-6
# Second derivative of the size coefficient = number of columns, up to a factor.
curvature = {}
for shape in ("L", "G", "sphere"):
    f = size_coefficient(np.array([3.9, 4.0, 4.1]), D_true, shape)
    curvature[shape] = (f[0] - 2 * f[1] + f[2]) / 0.01
assert curvature["L"] > 0 and curvature["sphere"] > 0 and curvature["G"] < 0
print(f"sphere diameter for D: {diameter:.2f} nm")
print("column density at 4 nm (1/nm^2): "
      f"L {curvature['L']:.2e}, G {curvature['G']:.2e}")

# --- Full width at half maximum against integral breadth -------------------
factor = {}
for name, s_par, g_par in (("L", 0.0, 1.0), ("G", 1.0, 0.0)):
    top = voigt_profile(0.0, s_par, g_par)
    half = brentq(lambda u: voigt_profile(u, s_par, g_par) - top / 2, 0.1, 5)
    factor[name] = 1 / (top * 2 * half)
assert abs(factor["L"] - np.pi / 2) < 1e-8
assert abs(factor["G"] - np.sqrt(np.pi / np.log(2)) / 2) < 1e-8
print(f"integral breadth / FWHM: L {factor['L']:.4f}, G {factor['G']:.4f}")

# --- Observed breadths for four truths --------------------------------------
shapes = {"all-L": ("L", "L", "L"), "all-G": ("G", "G", "G"),
          "mixed": ("L", "G", "G"), "spheres": ("sphere", "G", "G")}
beta = {name: observed_breadth(x, D_true, eps_true, b_true, *kinds)
        for name, kinds in shapes.items()}
assert np.allclose(beta["all-L"], A / cos + B * tan + b_true, rtol=1e-6)
assert np.allclose(beta["all-G"]**2, (A / cos)**2 + (B * tan)**2 + b_true**2, rtol=1e-6)
assert np.allclose(beta["mixed"], voigt_model(A, B, b_true), rtol=1e-6)
print("hkl, 2theta (deg), sin(theta), breadths (deg): " + ", ".join(shapes))
for i, indices in enumerate(hkl):
    widths = " ".join(f"{np.degrees(beta[name][i]):.4f}" for name in shapes)
    print("".join(map(str, indices)), f"{2*np.degrees(np.arcsin(x[i])):.2f} {x[i]:.4f} {widths}")

# --- Five analyses of each truth ---------------------------------------------
methods = ("LL", "LG", "GL", "GG", "V")
result = {}
print("analyses, instrument then sample shape: " + ", ".join(methods))
for name in shapes:
    misfit = []
    for method in methods:
        pair = (voigt_fit(beta[name], b_true) if method == "V"
                else wh_fit(x, beta[name], b_true, *method))
        assert min(pair) > 0
        result[name, method] = to_D_eps(pair)
        error = predicted(*pair, b_true, method) / beta[name] - 1
        misfit.append(100 * np.sqrt(np.mean(error**2)))
    print(f"{name} D (nm):", *(f"{result[name, m][0]:.2f}" for m in methods))
    print(f"{name} eps (%):", *(f"{100*result[name, m][1]:.4f}" for m in methods))
    print(f"{name} rms misfit (%):", *(f"{value:.2f}" for value in misfit))
for name, method in (("all-L", "LL"), ("all-G", "GG"), ("mixed", "V")):
    assert np.allclose(result[name, method], (D_true, eps_true), rtol=1e-4)

# --- Closed bias formula: Lorentzian truth, Gaussian analysis ----------------


def project(f):
    """Intercept and slope of the least-squares line of f against x^2."""
    z = x**2
    slope = np.sum((z - z.mean()) * f) / np.sum((z - z.mean())**2)
    return np.array([f.mean() - slope * z.mean(), slope])


on_x, on_c, on_xc = project(x), project(cos), project(x * cos)
print(f"projection of x: p {on_x[0]:.4f}, q {on_x[1]:.4f}")
print(f"projection of cos: p {on_c[0]:.4f}, q {on_c[1]:.4f}")
print(f"projection of x cos: p {on_xc[0]:.4f}, q {on_xc[1]:.4f}")
for b in (0.0, b_true):
    squares = (np.array([A**2, B**2]) + 2 * A * B * on_x
               + 2 * A * b * on_c + 2 * B * b * on_xc)
    formula = to_D_eps(np.sqrt(squares))
    data = observed_breadth(x, D_true, eps_true, b, "L", "L", "L")
    fitted = to_D_eps(wh_fit(x, data, b, "G", "G"))
    assert np.allclose(formula, fitted, rtol=1e-5)
    print(f"GG on all-L, b {np.degrees(b):.2f} deg: formula D {formula[0]:.2f} nm, "
          f"eps {100*formula[1]:.4f} %")
data = observed_breadth(x, D_true, eps_true, 0.0, "G", "G", "G")
no_instrument = to_D_eps(wh_fit(x, data, 0.0, "L", "L"))
print(f"LL on all-G, b 0.00 deg: D {no_instrument[0]:.2f} nm, eps {100*no_instrument[1]:.4f} %")

# --- Signs of the bias on random samples and random reflections --------------
rng = np.random.default_rng(5)
trials = 300
for _ in range(trials):
    D, eps = rng.uniform(10, 100), rng.uniform(0.0005, 0.005)
    a_t, b_t = wavelength / D, 4 * eps
    lines = 0.15 + 0.12 * np.arange(6) + rng.uniform(0, 0.1, 6)
    for b in (0.0, rng.uniform(0, b_t)):
        lor = observed_breadth(lines, D, eps, b, "L", "L", "L")
        gau = observed_breadth(lines, D, eps, b, "G", "G", "G")
        a_g, b_g = wh_fit(lines, lor, b, "G", "G")
        a_l, b_l = wh_fit(lines, gau, b, "L", "L")
        assert a_g > a_t
        assert a_l < np.hypot(a_t, b) - b
        if b == 0.0:
            assert b_g > b_t and b_l < b_t
print(f"random cases with the stated signs of bias: {trials}")

# --- Random breadth errors ----------------------------------------------------
noise = 0.02
draws = np.array([to_D_eps(voigt_fit(beta["mixed"] * (1 + noise * rng.standard_normal(len(x))),
                                     b_true)) for _ in range(200)])
scatter = draws.std(axis=0)
print(f"{100*noise:.0f} % breadth noise, V on mixed: std D {scatter[0]:.2f} nm, "
      f"eps {100*scatter[1]:.4f} %")

# --- Neglected effects, the first three seen through a Voigt fit of the mixed truth ---


def report(label, pair):
    D, eps = to_D_eps(pair)
    print(f"{label}: D {D:.2f} nm, eps {100*eps:.4f} %")


doublet = 0.0025             # relative K-alpha splitting, rough
unstripped = []
for i in range(len(x)):
    gamma = A / cos[i] / np.pi
    gauss = np.hypot(B * tan[i], b_true) / np.sqrt(2 * np.pi)
    split = 2 * tan[i] * doublet
    u = np.linspace(-split, 2 * split, 3001)
    both = (2 * voigt_profile(u, gauss, gamma) + voigt_profile(u - split, gauss, gamma)) / 3
    unstripped.append(1 / both.max())
report("K-alpha-2 left in", voigt_fit(np.array(unstripped), b_true))

c11, c12, c44 = 119.0, 54.0, 59.0   # GaAs stiffness in GPa, rough
stiffness = np.diag([c11 - c12] * 3 + [c44] * 3)
stiffness[:3, :3] += c12
normal = hkl / np.linalg.norm(hkl, axis=1)[:, None]
n1, n2, n3 = normal.T
stress = np.array([n1**2, n2**2, n3**2, n2 * n3, n1 * n3, n1 * n2])
inverse_young = np.sum(stress * np.linalg.solve(stiffness, stress), axis=0)
eps_hkl = eps_true * inverse_young / inverse_young.mean()
print(f"Young modulus: 111 {1/inverse_young[0]:.0f} GPa, 400 {1/inverse_young[3]:.0f} GPa")
aniso = observed_breadth(x, D_true, eps_hkl, b_true, "L", "G", "G")
report("elastic anisotropy", voigt_fit(aniso, b_true))
report("b taken 10 % too large", voigt_fit(beta["mixed"], 1.1 * b_true))

window = np.radians(2.0)
hwhm = beta["all-L"][-1] / np.pi
kept = 2 * quad(lambda u: voigt_profile(u, 0.0, hwhm), 0, window)[0]
print(f"440 all-L area lost outside +-2 deg: {100*(1-kept):.2f} %")
drift = 6e-6 * 10            # rough expansion coefficient per K, times 10 K
print(f"strain from 10 K drift: {100*drift:.4f} %")
print(f"fault probability with mean spacing D: {100*spacing/D_true:.2f} %")
s_line = 2 * x[-1] / wavelength
width_s = beta["all-L"][-1] * cos[-1] / wavelength
exact = 2 * (np.arcsin(wavelength * (s_line + width_s / 2) / 2)
             - np.arcsin(wavelength * (s_line - width_s / 2) / 2))
linear_error = exact / beta["all-L"][-1] - 1
assert abs(linear_error) < 1e-3
print(f"440 error of linearized Bragg law: {100*linear_error:.5f} %")
print("OK")
```

Output:

```
wavelength 0.1541 nm, GaAs lattice parameter 0.565 nm
true D 40.0 nm, true eps 0.200 %
instrument b 0.100 deg = 1.7453 mrad
A 3.8525 mrad, B 8.0000 mrad, B/A 2.0766
Gaussian strain std sigma 0.1596 %
333 breadth in s: plane sum 0.05404, Voigt law 0.05404 1/nm
sphere diameter for D: 53.33 nm
column density at 4 nm (1/nm^2): L 2.05e-03, G -3.57e-03
integral breadth / FWHM: L 1.5708, G 1.0645
hkl, 2theta (deg), sin(theta), breadths (deg): all-L, all-G, mixed, spheres
111 27.33 0.2362 0.4386 0.2721 0.3183 0.2829
220 45.38 0.3857 0.5309 0.3224 0.3880 0.3417
311 53.78 0.4523 0.5799 0.3540 0.4288 0.3778
400 66.12 0.5455 0.6617 0.4103 0.4993 0.4414
331 72.94 0.5944 0.7133 0.4474 0.5446 0.4828
422 83.84 0.6681 0.8082 0.5171 0.6287 0.5598
440 100.97 0.7714 1.0026 0.6627 0.8024 0.7193
analyses, instrument then sample shape: LL, LG, GL, GG, V
all-L D (nm): 40.00 28.54 27.48 21.67 24.70
all-L eps (%): 0.2000 0.2778 0.1796 0.2828 0.2220
all-L rms misfit (%): 0.00 1.53 0.47 2.10 1.20
all-G D (nm): 123.55 73.53 54.46 40.00 49.46
all-G eps (%): 0.1560 0.1881 0.1403 0.2000 0.1633
all-G rms misfit (%): 2.28 1.60 1.46 0.00 0.58
mixed D (nm): 88.74 52.98 45.49 32.82 40.00
mixed eps (%): 0.1919 0.2335 0.1746 0.2447 0.2000
mixed rms misfit (%): 1.47 0.44 0.80 0.84 0.00
spheres D (nm): 124.62 70.65 54.30 38.54 48.02
spheres eps (%): 0.1771 0.2091 0.1611 0.2217 0.1827
spheres rms misfit (%): 2.10 1.42 1.31 0.22 0.47
projection of x: p 0.2323, q 0.9649
projection of cos: p 1.0157, q -0.6190
projection of x cos: p 0.2784, q 0.4582
GG on all-L, b 0.00 deg: formula D 28.54 nm, eps 0.2778 %
GG on all-L, b 0.10 deg: formula D 21.67 nm, eps 0.2828 %
LL on all-G, b 0.00 deg: D 54.46 nm, eps 0.1403 %
random cases with the stated signs of bias: 300
2 % breadth noise, V on mixed: std D 1.51 nm, eps 0.0065 %
K-alpha-2 left in: D 40.32 nm, eps 0.2543 %
Young modulus: 111 140 GPa, 400 85 GPa
elastic anisotropy: D 40.77 nm, eps 0.2020 %
b taken 10 % too large: D 41.55 nm, eps 0.2031 %
440 all-L area lost outside +-2 deg: 10.07 %
strain from 10 K drift: 0.0060 %
fault probability with mean spacing D: 0.82 %
440 error of linearized Bragg law: 0.00173 %
OK
```
